# Differential structure function of one-dimensional heat flow

**Student:** Heat from a power die crosses a solder layer. A thin slice of solder has a thermal resistance proportional to $1/A$ and a heat capacity proportional to $A$, where $A$ is the cross-section. Why doesn't the area cancel when I compare the two?

**Lecturer:** It cancels in their product. In the quotient, capacitance over resistance, it is squared. The differential structure function $S$ is that quotient, taken slice by slice along the path:

$$S=\frac{dC}{dR}=k\rho c A^2 .$$

Here $k$ is the thermal conductivity, $\rho$ the mass density and $c$ the specific heat per unit mass. $R$ and $C$ are the resistance and capacitance accumulated from the heated face.

**Student:** Before I accept a slope, I want to know what is being assumed.

**Lecturer:** These are the premises.

1. The coordinate $x$ runs from the heated face, $x=0$, to the ambient end, $x=\ell$. At each $x$ the temperature is uniform over the cross-section $A(x)$. I write $\theta(x,t)$ for the temperature minus the ambient temperature.
2. No heat crosses the side walls, and none is generated for $0<x<\ell$. The heat flow $P(x,t)$ through a section counts as positive toward increasing $x$.
3. The functions $k$, $\rho$, $c$ and $A$ depend on $x$ alone. They are continuous within each layer, may jump at finitely many joints, and have positive values and positive one-sided limits.
4. At a joint, $\theta$ and $P$ are continuous.
5. The path starts at $\theta=0$. For $t>0$ the heated face receives a constant power $P_0$, and the far end is held at $\theta(\ell,t)=0$.

Fourier's law, integrated over a section, reads

$$P=-kA\,\frac{\partial\theta}{\partial x}.$$

A slice of thickness $dx$ has heat capacity $\rho cA\,dx$. It stores the difference between the heat flowing in and the heat flowing out, so

$$\rho cA\,\frac{\partial\theta}{\partial t}=-\frac{\partial P}{\partial x}.$$

**Student:** And the cumulative quantities?

**Lecturer:** They are defined by

$$R(x)=\int_0^x\frac{ds}{k(s)A(s)},\qquad C(x)=\int_0^x\rho(s)c(s)A(s)\,ds .$$

Their names follow from two situations. In a steady state the energy balance makes $P$ independent of $x$, so $P=P_0$. Integrating Fourier's law then gives $\theta(0)-\theta(x)=P_0R(x)$. If instead the whole part from $0$ to $x$ warms uniformly by $\delta$, it takes up the heat $C(x)\,\delta$.

## The slope

**Student:** Both are functions of $x$. What entitles you to differentiate one with respect to the other?

**Lecturer:** $R$ can replace $x$ as the coordinate. Within a layer,

$$\frac{dR}{dx}=\frac{1}{kA}>0,$$

and $R$ is continuous across the joints. It is therefore strictly increasing and has an inverse $x(R)$, with $dx/dR=kA$ inside each layer. Thus $C$ becomes a function of $R$, and the chain rule gives

$$\frac{dC}{dR}=\frac{dC}{dx}\,\frac{dx}{dR}=(\rho cA)(kA)=k\rho cA^2 .$$

One factor $A$ comes from the storage in a slice. The other comes from the reciprocal of its resistance.

The units agree: $\mathrm{W/(m\,K)}$ times $\mathrm{J/(m^3\,K)}$ times $\mathrm{m^4}$ is $\mathrm{W\,J/K^2}$, which equals $\mathrm{W^2\,s/K^2}$.

**Student:** What happens at the joint between die and solder, where the properties jump?

**Lecturer:** The integral $C$ stays continuous there, but its slope against $R$ has two one-sided values. Each is $k\rho cA^2$ evaluated on its own side. If they differ, the curve $C(R)$ has a kink and $S(R)$ has a step.

## Why the slope governs a transient

**Student:** You gave $C$ its meaning by warming everything uniformly. During a transient the temperature isn't uniform. Doesn't that spoil the use of $C$?

**Lecturer:** The transient equations need the capacitance of each slice, which is the derivative of $C$, and a slice has one temperature by premise 1. Let me change the coordinate from $x$ to $R$. Since $\partial/\partial x=(kA)^{-1}\,\partial/\partial R$, Fourier's law becomes

$$P=-\frac{\partial\theta}{\partial R}.$$

The energy balance becomes

$$\rho cA\,\frac{\partial\theta}{\partial t}=-\frac{1}{kA}\,\frac{\partial P}{\partial R}.$$

Multiply by $kA$ and insert $P$:

$$S(R)\,\frac{\partial\theta}{\partial t}=\frac{\partial^2\theta}{\partial R^2}.$$

The four functions $k$, $\rho$, $c$ and $A$ have merged into one. The boundary conditions are $-\partial\theta/\partial R=P_0$ at $R=0$ and $\theta=0$ at $R_{\rm tot}=R(\ell)$.

**Student:** That shows $S$ appears in the equation. It doesn't show that $S$ fixes the temperature. Could two different responses satisfy the same conditions?

**Lecturer:** Suppose there were two, and let $w$ be their difference. Then $S\,\partial w/\partial t=\partial^2w/\partial R^2$, with $\partial w/\partial R=0$ at $R=0$, $w=0$ at $R_{\rm tot}$, and $w=0$ at the start. Consider

$$E(t)=\frac12\int_0^{R_{\rm tot}}S\,w^2\,dR .$$

I take solutions regular enough for $E$ to be continuous down to $t=0$ and for the following integration by parts:

$$\frac{dE}{dt}=\int_0^{R_{\rm tot}}w\,\frac{\partial^2w}{\partial R^2}\,dR
=\left[w\frac{\partial w}{\partial R}\right]_0^{R_{\rm tot}}-\int_0^{R_{\rm tot}}\left(\frac{\partial w}{\partial R}\right)^2dR .$$

The bracket vanishes at both ends. The contributions from the joints cancel, because $w$ and $\partial w/\partial R$ are continuous there by premise 4. Hence $dE/dt\le0$. Since $E$ starts at zero and cannot be negative, it stays zero. As $S>0$, this forces $w=0$.

So $S(R)$ on the interval from $0$ to $R_{\rm tot}$ fixes the response $\theta(0,t)$ to the power $P_0$. It thereby fixes the thermal impedance $Z(t)=\theta(0,t)/P_0$.

## The plateau

**Student:** Now put in a uniform solder layer. What do I see?

**Lecturer:** Let the layer have thickness $L$ and constant $k$, $\rho$, $c$ and $A$. Its slope is the same at every point, so the graph of $S$ against $R$ has a plateau. The width of the plateau is the layer's resistance, and the area beneath it is the layer's capacitance:

$$R_L=\frac{L}{kA},\qquad C_L=\rho cAL=S\,R_L .$$

Here is the cancellation you expected at the beginning:

$$R_LC_L=\frac{\rho cL^2}{k}.$$

The product is free of $A$, while the quotient $C_L/R_L=k\rho cA^2$ contains its square.

**Student:** Then can I get both the area and the thickness from one plateau?

**Lecturer:** Yes, if $k$ and $\rho c$ are known. The height gives the area, and the width then gives the thickness through $L=kAR_L$:

$$A=\sqrt{\frac{S}{k\rho c}},\qquad L=R_L\sqrt{\frac{kS}{\rho c}} .$$

**Student:** I'd like to turn the statement around. If I see a plateau, is the layer uniform?

**Lecturer:** That doesn't follow. A plateau says that the product $k\rho cA^2$ is constant. Take constant area $A_0$, and let the conductivity rise as $k_0(1+x/a)$ while the volumetric heat capacity falls as $q_0/(1+x/a)$, with a positive length $a$. Then

$$R(x)=\frac{a}{k_0A_0}\ln\!\left(1+\frac xa\right),\qquad
C(x)=q_0A_0a\ln\!\left(1+\frac xa\right).$$

The ratio is $C/R=k_0q_0A_0^2$ at every $x>0$. This graded layer has a plateau although neither of its material properties is constant.

**Student:** And one uniform material must at least give a plateau?

**Lecturer:** It needs a constant cross-section as well. Keep $k$ and $\rho c$ constant, but let the path widen as $A=A_0(1+x/a)^2$, with premise 1 still in force. The resistance integral gives

$$R(x)=R_\infty\,\frac{x}{a+x},\qquad R_\infty=\frac{a}{kA_0}.$$

Therefore $1-R/R_\infty=a/(a+x)=(1+x/a)^{-1}$. Since $A^2=A_0^2(1+x/a)^4$, the slope is

$$S(R)=\frac{k\rho cA_0^2}{(1-R/R_\infty)^4}.$$

It rises with $R$ throughout the widening path, so there is no plateau.

**Student:** What about an interface that resists heat but is too thin to store any?

**Lecturer:** Treat it as a layer of thickness $d$ and fixed resistance $R_i$, so that its conductivity is $d/(AR_i)$. Its slope is $\rho cAd/R_i$. With $\rho c$ and $A$ fixed, this tends to zero as $d\to0$, while the width remains $R_i$. The limiting interface is an interval on the $R$ axis where $C$ does not grow.

## A solder layer under a die

**Student:** Give me numbers for a die on tin-silver-copper solder.

**Lecturer:** I'll use a model of such a stack, heated at the top face of the die. Die and solder share the area 100 mm². The die is 0.2 mm thick and the solder 0.05 mm. The material parameters are assumed:

| Assumed parameter | Die | Solder |
|---|---:|---:|
| $k$ in W/(m K) | 120 | 60 |
| $\rho$ in kg/m³ | 2300 | 7400 |
| $c$ in J/(kg K) | 750 | 230 |

The formulas for a uniform layer then give:

| Result of the model | Die | Solder |
|---|---:|---:|
| Resistance $R_L$ in K/W | 0.0167 | 0.00833 |
| Capacitance $C_L$ in J/K | 0.0345 | 0.00851 |
| Slope $S$ in W² s/K² | 2.07 | 1.02 |

The first plateau belongs to the die and starts at $R=0$. At $R=$ 0.0167 K/W the slope steps down to the solder plateau, which ends at $R=$ 0.0250 K/W.

**Student:** Suppose some of the solder is missing. Does the plateau drop in proportion to the area?

**Lecturer:** It drops with the square. Let solder be absent from a fraction $f$ of the area through the full thickness, and let the gaps neither conduct nor store heat. With premise 1 retained, the solder cross-section becomes $(1-f)A$. Then

$$R_L\to\frac{R_L}{1-f},\qquad C_L\to(1-f)C_L,\qquad S\to(1-f)^2S .$$

For $f=$ 0.2, the model's solder plateau falls from 1.02 to 0.654 W² s/K². Its width grows from 0.00833 to 0.0104 K/W. The missing area lowers the storage and raises the resistance, and the slope registers both changes.